# Band-Filling Index Change Below a Direct Gap: Formula and Sign: test program

```python
# Band-filling index change of a direct-gap semiconductor, parabolic bands.
# Result under test, for photon energy E below the gap Eg:
#   dn(E) = -(hbar c/pi) sum_j Int_Eg^inf a0_j(E') (fe + fh_j)/(E'^2 - E^2) dE' < 0
# a0_j : absorption of the carrier-free crystal from valence band j (1/m)
# fe, fh_j : electron and hole occupancies at the k of the transition E'
# Energies are in eV, densities in 1/m^3, masses in units of the free mass.
# The reference state has full valence bands and an empty conduction band.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

Q, HBAR, M0, EPS0, C = sc.e, sc.hbar, sc.m_e, sc.epsilon_0, sc.c
HC = HBAR * C / Q                       # hbar c in eV m
KB = sc.k / Q                           # eV/K

# Rough typical values for InP near room temperature
EG, ME, MHH, MLH = 1.35, 0.08, 0.60, 0.12
EP, NR, EPS_S = 20.0, 3.2, 12.5         # Kane energy, index, static permittivity
DSO, MSO = 0.11, 0.20                   # split-off energy and mass
GAP_SLOPE = -3.0e-4                     # eV/K
TEMP, DENS, WAVELENGTH = 300.0, 1e24, 1550e-9
EPH = 2 * np.pi * HC / WAVELENGTH
P2 = M0 * EP * Q / 6                    # averaged squared momentum element, SI

# Quadrature in u, where u^2 is an energy above a band edge
nodes, weights = np.polynomial.legendre.leggauss(600)
U = 1.75 * (nodes + 1)
X = U**2
WX = 1.75 * weights * 2 * U


def reduced(me, mh):
    return me * mh / (me + mh)


def dos(mass, x):
    return (2 * mass * M0 * Q / HBAR**2)**1.5 * np.sqrt(x) / (2 * np.pi**2)


def occ(x, mu, temp):
    return expit(-(x - mu) / (KB * temp))


def fermi_level(masses, density, temp):
    def excess(mu):
        total = sum(np.sum(WX * dos(m, X) * occ(X, mu, temp)) for m in masses)
        return total / density - 1
    return brentq(excess, -1.0, 2.0, xtol=1e-13)


def alpha0(energy, mh, gap=EG):
    """Golden-rule absorption in 1/m for energy above the gap."""
    rho = dos(reduced(ME, mh), energy - gap) / Q
    return np.pi * Q**2 * HBAR * P2 * rho / (NR * C * EPS0 * M0**2 * energy * Q)


def band_part(E, mh, mu_e, mu_h, temp, gap=EG, coulomb=False):
    """Electron and hole parts of dn from one valence band."""
    mr = reduced(ME, mh)
    a = alpha0(gap + X, mh, gap)
    if coulomb:
        rydberg = sc.value('Rydberg constant times hc in eV') * mr / EPS_S**2
        z = 2 * np.pi * np.sqrt(rydberg / X)
        a = a * z / (-np.expm1(-z))
    kernel = WX * HC / np.pi / ((gap + X)**2 - E**2)
    fe, fh = occ(mr / ME * X, mu_e, temp), occ(mr / mh * X, mu_h, temp)
    return np.array([-np.sum(kernel * a * fe), -np.sum(kernel * a * fh)])


def index_change(E, density=DENS, temp=TEMP, mhh=MHH, gap=EG, coulomb=False):
    mu_e = fermi_level([ME], density, temp)
    mu_h = fermi_level([mhh, MLH], density, temp)
    return sum(band_part(E, m, mu_e, mu_h, temp, gap, coulomb) for m in (mhh, MLH))


def kramers_kronig(alpha, E, edges=()):
    """Principal value; the subtracted constant integrates to zero."""
    a_here = alpha(E)

    def integrand(y):
        return (alpha(y) - a_here) / (y * y - E * E)
    cuts = sorted({0.0, E, 2 * E, *edges})
    total = quad(integrand, cuts[-1], np.inf, epsabs=1e-3, epsrel=1e-7, limit=200)[0]
    for lo, hi in zip(cuts[:-1], cuts[1:]):
        total += quad(integrand, lo, hi, epsabs=1e-3, epsrel=1e-7, limit=200)[0]
    return HC / np.pi * total


MU_E = fermi_level([ME], DENS, TEMP)
MU_H = fermi_level([MHH, MLH], DENS, TEMP)

# Uniform k grid for the independent sum over driven two-level systems
K_MAX = np.sqrt(2 * reduced(ME, MHH) * M0 * Q * 12.0) / HBAR
NK = 400000
K = (np.arange(NK) + 0.5) * K_MAX / NK
WK = K**2 / np.pi**2 * K_MAX / NK       # includes both spins


def dipole_sum(E, eta=0.0, blocked=True, kane=0.0):
    """Permittivity (or its change by blocking) from dipoles at each k."""
    ec = HBAR**2 * K**2 / (2 * ME * M0 * Q)
    mu_e = MU_E
    if kane:
        ec = (np.sqrt(1 + 4 * kane * ec) - 1) / (2 * kane)
        mu_e = brentq(lambda mu: np.sum(WK * occ(ec, mu, TEMP)) / DENS - 1, -1, 2)
    total = 0
    for mh in (MHH, MLH):
        eh = HBAR**2 * K**2 / (2 * mh * M0 * Q)
        level = (EG + ec + eh) * Q
        dipole2 = Q**2 * HBAR**2 * P2 / (M0 * level)**2
        f_cond, f_val = occ(ec, mu_e, TEMP), 1 - occ(eh, MU_H, TEMP)
        difference = f_val - f_cond - 1 if blocked else 1.0
        photon = (E + 1j * eta) * Q if eta else E * Q
        total += np.sum(WK * 2 * dipole2 * level * difference
                        / (level**2 - photon**2)) / EPS0
    return total


# --- Kramers-Kronig relation on a Lorentz oscillator
def lorentz_index(E):
    return np.sqrt(1 + 30 / (16 - E**2 - 0.5j * E))


for E in (1.5, 5.5):
    got = kramers_kronig(lambda y: 2 * y * lorentz_index(y).imag / HC, E, (4.0, 7.0))
    assert abs(got - (lorentz_index(E).real - 1)) < 1e-4


# --- Driven two-level density matrix: response scales with f_val - f_cond
def driven_response(level, photon, f_val, f_cond):
    field, period = 1e-3, 2 * np.pi / photon
    ramp = 40 * period

    def rhs(t, y):
        r = y.reshape(2, 2)
        rise = np.sin(0.5 * np.pi * min(t / ramp, 1))**2
        v = -field * rise * np.cos(photon * t)
        h = np.array([[0, v], [v, level]])
        return (-1j * (h @ r - r @ h)).ravel()
    times = ramp + np.arange(2000) * 20 * period / 2000
    start = np.diag([f_val, f_cond]).astype(complex).ravel()
    sol = solve_ivp(rhs, (0, ramp + 20 * period), start, method='DOP853',
                    t_eval=times, rtol=1e-9, atol=1e-12)
    return np.mean(2 * 2 * sol.y[1].real * np.cos(photon * times)) / field


for f_val, f_cond in ((1.0, 0.0), (0.7, 0.4), (0.2, 0.9)):
    expected = 2 * 1.5 / (1.5**2 - 0.8**2) * (f_val - f_cond)
    assert abs(driven_response(1.5, 0.8, f_val, f_cond) / expected - 1) < 2e-3

# --- Momentum and position elements, two states of a unit box (hbar = m = 1)
x12 = quad(lambda x: 2 * np.sin(np.pi*x) * x * np.sin(2*np.pi*x), 0, 1)[0]
p12 = quad(lambda x: 2 * np.sin(np.pi*x) * 2*np.pi*np.cos(2*np.pi*x), 0, 1)[0]
assert abs(abs(p12) - 1.5 * np.pi**2 * abs(x12)) < 1e-9

# --- Average over k directions of the strength for one fixed polarization
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
spin = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([1, -1]) / 2]
orb = [np.kron(-1j * levi[i], np.eye(2)) for i in range(3)]
spn = [np.kron(np.eye(3), s) for s in spin]
coupling = sum(a @ b for a, b in zip(orb, spn))
strengths = np.zeros(3)                 # split-off, light, heavy
for cosine, w in zip(*np.polynomial.legendre.leggauss(6)):
    sine = np.sqrt(1 - cosine**2)
    jk = sine * (orb[0] + spn[0]) + cosine * (orb[2] + spn[2])
    vec = np.linalg.eigh(10 * coupling + jk @ jk)[1]
    strengths += w / 2 * np.array([np.sum(abs(vec[4:6, 2*b:2*b+2])**2) / 2
                                   for b in range(3)])
assert np.allclose(strengths, 1 / 3, atol=1e-10)

# --- Golden-rule absorption against the broadened sum over k
E_PROBE = EG + 0.10
a_hh, a_lh = alpha0(E_PROBE, MHH), alpha0(E_PROBE, MLH)
a_sum = E_PROBE * dipole_sum(E_PROBE, 2e-4, blocked=False).imag / (HC * NR)
assert abs(a_sum / (a_hh + a_lh) - 1) < 5e-3

# --- Each carrier blocks one transition per partner band
holes = []
for mh in (MHH, MLH):
    mr = reduced(ME, mh)
    n_blocked = np.sum(WX * dos(mr, X) * occ(mr / ME * X, MU_E, TEMP))
    assert abs(n_blocked / DENS - 1) < 1e-6
    holes.append(np.sum(WX * dos(mr, X) * occ(mr / mh * X, MU_H, TEMP)))
assert abs(sum(holes) / DENS - 1) < 1e-6

# --- Main result against the sum over k, and the linearized index step
for E in (0.0, EPH, 1.2):
    assert abs(dipole_sum(E) / (2 * NR) / index_change(E).sum() - 1) < 1e-4
dn_e, dn_h = index_change(EPH)
dn = dn_e + dn_h
dn_root = np.sqrt(NR**2 + dipole_sum(EPH)) - NR
assert abs(dn_root / dn - 1) < 2e-3

# --- Negative and growing in size up to the gap
scan = np.array([index_change(E).sum() for E in np.linspace(0, EG, 50)])
assert np.all(scan < 0) and np.all(np.diff(scan) < 0)


# --- Above the gap the sign changes
def blocked_alpha(y):
    if y <= EG:
        return 0.0
    total = 0.0
    for mh in (MHH, MLH):
        mr = reduced(ME, mh)
        fill = (occ(mr / ME * (y - EG), MU_E, TEMP)
                + occ(mr / mh * (y - EG), MU_H, TEMP))
        total -= alpha0(y, mh) * fill
    return total


def dn_above(E):
    return kramers_kronig(blocked_alpha, E, (EG,))


E_HIGH = EG + 0.30
dn_high = dn_above(E_HIGH)
assert dn_high > 0
assert abs(dipole_sum(E_HIGH, 2e-4).real / (2 * NR) / dn_high - 1) < 0.02
crossing = brentq(dn_above, EG + 1e-3, E_HIGH, xtol=1e-6)

# --- Edge bound, approached by cold dilute carriers
PLASMA2 = HBAR**2 / (EPS0 * M0)         # (hbar omega_p)^2 per density, eV^2 m^3


def edge_bound(E, density):
    return PLASMA2 * EP * 3 * density / (6 * NR * EG * (EG**2 - E**2))


bound = edge_bound(EPH, DENS)
assert abs(dn) < bound
cold_ratio = -index_change(EPH, 1e19, 5.0).sum() / edge_bound(EPH, 1e19)
assert 0.98 < cold_ratio < 1

# --- Effects left out of the model, for the same numbers
inverse_mass = DENS / ME + holes[0] / MHH + holes[1] / MLH
dn_plasma = -PLASMA2 * inverse_mass / (2 * NR * EPH**2)
damping = 0.01
drude = kramers_kronig(lambda y: PLASMA2 * inverse_mass * damping
                       / (HC * NR * (y * y + damping**2)), EPH, (0.05,))
assert abs(drude / dn_plasma - 1) < 2e-3

slope = 0.0
for masses, mu in (([ME], MU_E), ([MHH, MLH], MU_H)):
    f = occ(X, mu, TEMP)
    slope += sum(np.sum(WX * dos(m, X) * f * (1 - f)) for m in masses) / (KB * TEMP)
screening = np.sqrt(Q * slope / (EPS0 * EPS_S))
shrink = Q * screening / (4 * np.pi * EPS0 * EPS_S)
dn_shrink = 0.0
for mh in (MHH, MLH):
    mr = reduced(ME, mh)
    free = 1 - occ(mr / ME * X, MU_E, TEMP) - occ(mr / mh * X, MU_H, TEMP)
    for gap, sign in ((EG - shrink, 1), (EG, -1)):
        dn_shrink += sign * HC / np.pi * np.sum(
            WX * free * alpha0(gap + X, mh, gap) / ((gap + X)**2 - EPH**2))
dn_so = band_part(EPH, MSO, MU_E, MU_H, TEMP, EG + DSO)[0]
kane = (1 - ME)**2 / EG
dn_kane = dipole_sum(EPH, kane=kane) / (2 * NR)
dn_coulomb = index_change(EPH, coulomb=True).sum()
gap_hot = EG + GAP_SLOPE * 50
dn_hot = index_change(EPH, temp=350.0, gap=gap_hot).sum()

mr_hh = reduced(ME, MHH)
fe_p = occ(mr_hh / ME * 0.10, MU_E, TEMP)
fh_p = occ(mr_hh / MHH * 0.10, MU_H, TEMP)
print(f"gap {EG:.2f} eV, Kane energy {EP:.1f} eV, index {NR:.2f}")
print(f"masses e, hh, lh: {ME:.2f}, {MHH:.2f}, {MLH:.2f} m0")
print(f"reduced masses hh, lh: {mr_hh:.4f}, {reduced(ME, MLH):.4f} m0")
print(f"temperature {TEMP:.0f} K, N = P = {DENS*1e-6:.1e} cm^-3")
print(f"wavelength {WAVELENGTH*1e9:.0f} nm, photon energy {EPH:.4f} eV")
print(f"electron Fermi level above conduction edge: {MU_E*1e3:.1f} meV")
print(f"hole Fermi level, measured into valence band: {MU_H*1e3:.1f} meV")
print(f"heavy, light hole density: {holes[0]*1e-6:.3e}, {holes[1]*1e-6:.3e} cm^-3")
print(f"probe energy for absorption: {E_PROBE:.2f} eV")
print(f"alpha0 there, hh, lh: {a_hh/100:.0f}, {a_lh/100:.0f} cm^-1")
print(f"occupancies there (hh transition) fe, fh: {fe_p:.4f}, {fh_p:.4f}")
print(f"blocked absorption there, both bands: {blocked_alpha(E_PROBE)/100:.0f} cm^-1")
print(f"dn at 1550 nm, electron part: {dn_e:.3e}")
print(f"dn at 1550 nm, hole part: {dn_h:.3e}")
print(f"dn at 1550 nm, band filling: {dn:.3e}")
print(f"dn without linearizing the root: {dn_root:.3e}")
print(f"edge bound on |dn|: {bound:.3e}, |dn|/bound {abs(dn)/bound:.3f}")
print(f"|dn|/bound at 5 K and 1e13 cm^-3: {cold_ratio:.4f}")
print(f"length for pi phase, unit confinement: {WAVELENGTH/(2*abs(dn))*1e6:.0f} um")
for E in (0.0, 1.0, 1.2, 1.3, EG):
    print(f"dn at {E:.2f} eV: {index_change(E).sum():.3e}")
print(f"dn at {E_HIGH:.2f} eV, above gap: {dn_high:.3e}")
print(f"zero of dn above gap at {crossing:.4f} eV, {1e3*(crossing-EG):.1f} meV over gap")
for density in (1e22, 1e23, 5e24):
    print(f"dn at 1550 nm, {density*1e-6:.0e} cm^-3: "
          f"{index_change(EPH, density).sum():.3e}")
print("Left out of the model, at 1550 nm:")
print(f"free-carrier plasma dn: {dn_plasma:.3e}")
print(f"screening length {1e9/screening:.2f} nm, gap shrinkage {shrink*1e3:.1f} meV")
print(f"gap shrinkage dn, momentum element held fixed: {dn_shrink:.3e}")
print(f"filling + plasma + shrinkage dn: {dn+dn_plasma+dn_shrink:.3e}")
print(f"split-off energy {DSO:.2f} eV, mass {MSO:.2f} m0, extra dn: {dn_so:.3e}")
print(f"nonparabolicity {kane:.3f} 1/eV, filling dn becomes {dn_kane:.3e}")
print(f"static permittivity {EPS_S:.1f}, unscreened Coulomb: dn {dn_coulomb:.3e}")
for mass in (0.45, 0.75):
    print(f"heavy-hole mass {mass:.2f} m0: dn {index_change(EPH, mhh=mass).sum():.3e}")
print(f"350 K, gap {gap_hot:.3f} eV: dn {dn_hot:.3e}")
print("ALL CHECKS PASSED")
```

Output:

```
gap 1.35 eV, Kane energy 20.0 eV, index 3.20
masses e, hh, lh: 0.08, 0.60, 0.12 m0
reduced masses hh, lh: 0.0706, 0.0480 m0
temperature 300 K, N = P = 1.0e+18 cm^-3
wavelength 1550 nm, photon energy 0.7999 eV
electron Fermi level above conduction edge: 30.4 meV
hole Fermi level, measured into valence band: -65.0 meV
heavy, light hole density: 9.179e+17, 8.210e+16 cm^-3
probe energy for absorption: 1.45 eV
alpha0 there, hh, lh: 6371, 3573 cm^-1
occupancies there (hh transition) fe, fh: 0.0963, 0.0488
blocked absorption there, both bands: -1846 cm^-1
dn at 1550 nm, electron part: -1.487e-03
dn at 1550 nm, hole part: -4.810e-04
dn at 1550 nm, band filling: -1.968e-03
dn without linearizing the root: -1.968e-03
edge bound on |dn|: 2.699e-03, |dn|/bound 0.729
|dn|/bound at 5 K and 1e13 cm^-3: 0.9931
length for pi phase, unit confinement: 394 um
dn at 0.00 eV: -1.359e-03
dn at 1.00 eV: -2.645e-03
dn at 1.20 eV: -4.676e-03
dn at 1.30 eV: -8.910e-03
dn at 1.35 eV: -3.134e-02
dn at 1.65 eV, above gap: 3.843e-03
zero of dn above gap at 1.3997 eV, 49.7 meV over gap
dn at 1550 nm, 1e+16 cm^-3: -2.036e-05
dn at 1550 nm, 1e+17 cm^-3: -2.030e-04
dn at 1550 nm, 5e+18 cm^-3: -8.778e-03
Left out of the model, at 1550 nm:
free-carrier plasma dn: -4.954e-03
screening length 3.34 nm, gap shrinkage 34.5 meV
gap shrinkage dn, momentum element held fixed: 3.694e-03
filling + plasma + shrinkage dn: -3.228e-03
split-off energy 0.11 eV, mass 0.20 m0, extra dn: -5.563e-04
nonparabolicity 0.627 1/eV, filling dn becomes -1.986e-03
static permittivity 12.5, unscreened Coulomb: dn -4.933e-03
heavy-hole mass 0.45 m0: dn -2.019e-03
heavy-hole mass 0.75 m0: dn -1.924e-03
350 K, gap 1.335 eV: dn -1.987e-03
ALL CHECKS PASSED
```
